# When cooling the wafer speeds up ion-assisted etching

A silicon dioxide surface sits in a low-pressure plasma. Hydrogen fluoride molecules strike it, rest on it for a while and leave again. Ions strike it too, and an ion that lands where HF is resting drives a reaction that removes oxide. The wafer is now cooled from 300 K to 220 K, with the gas supply and the ion current held fixed. Does the etching slow down?

The natural answer is yes. Etching is chemistry, chemical rate constants follow the Arrhenius law, and a barrier of 0.60 eV makes the thermal reaction several thousand times slower over this interval. The ions do not care about the wafer temperature, so they should at best leave their own share of the rate untouched. On this view cooling can only subtract.

The argument is right about rate constants, but a rate is a rate constant multiplied by the amount of reactant present. That amount also depends on temperature, because a cold surface holds its molecules longer.

## Balance at one site

Let the surface have $N$ adsorption sites per unit area, each holding at most one HF molecule. An empty site fills at rate $f$, the incident flux times the sticking probability divided by $N$. A full site can lose its molecule in three ways:

- thermal desorption, at rate $k_d=\nu_d e^{-E_d\beta}$;
- thermal reaction, at rate $k_r=\nu_r e^{-E_r\beta}$;
- ion-driven reaction, at rate $a$.

Here $\beta=1/kT$, $T$ is the surface temperature and $k$ is Boltzmann's constant. The prefactors, $f$ and $a$ are taken as independent of $T$, and reaction products are assumed to leave at once.

One ion may clear several neighbouring sites together. This correlates the sites but does not change the mean coverage $\theta$: if $a$ is the frequency with which any given full site is cleared, the mean loss from that site is $a\theta$, whatever happens next door. In the steady state filling equals loss,

$$f(1-\theta)=(k_d+k_r+a)\,\theta .$$

Collecting the terms in $\theta$ gives

$$\theta=\frac{f}{f+k_d+k_r+a}=\frac{\tau}{\tau+1/f},\qquad \tau=\frac{1}{k_d+k_r+a}.$$

The second form follows on dividing numerator and denominator by $f(k_d+k_r+a)$. Coverage is thus a contest between the residence time $\tau$ and the filling time $1/f$. While $\tau\ll1/f$, coverage grows in proportion to $\tau$. Once $\tau\gg1/f$ the surface is nearly full, and a longer stay gains almost nothing.

Write $g=a+k_r$ for the total reaction rate of a full site. The reaction rate per site is

$$r=\theta g=\frac{f g}{f+k_d+g}.$$

## The condition for faster etching

Cooling means increasing $\beta$, so the sign of $d\ln r/d\beta$ settles the question. From

$$\ln r=\ln f+\ln g-\ln(f+k_d+g)$$

and the derivatives $dk_d/d\beta=-E_dk_d$ and $dg/d\beta=-E_rk_r$,

$$\frac{d\ln r}{d\beta}=-\frac{E_rk_r}{g}+\frac{E_dk_d+E_rk_r}{f+k_d+g}.$$

The first term is the slowing of the thermal reaction. The second is the gain in coverage, because both thermal losses weaken. Over a common denominator the numerator is

$$-E_rk_r(f+k_d+g)+g(E_dk_d+E_rk_r)=E_dk_d\,g-E_rk_r(f+k_d),$$

since the two terms $gE_rk_r$ cancel. Therefore

$$\frac{d\ln r}{d\beta}=\frac{E_dk_d(a+k_r)-E_rk_r(f+k_d)}{g(f+k_d+g)} .$$

The denominator is positive. Within this model, cooling raises the rate if and only if

$$E_dk_d(a+k_r)>E_rk_r(f+k_d).$$

The apparent activation energy, $E_{\rm app}=-d\ln r/d\beta$, is then negative, although both barriers are positive.

Two limits show where the intuitive answer holds. With the ions off, $a=0$, and the condition becomes $E_dk_d>E_r(f+k_d)$. If $E_r\ge E_d$ this is impossible for any $f>0$, so cooling slows the etching at every temperature. With negligible desorption, $k_d\to0$ at fixed $k_r>0$, the left side vanishes and cooling again slows the etching. If $k_r$ is vanishing too, the two sides must still be compared: a nearly full surface can gain slightly on cooling, as the main example below does between 220 K and 200 K.

The opposite limit is a sparsely covered surface, $k_d\gg f$. Dropping $f$ and dividing by $k_d$ leaves $E_d(a+k_r)>E_rk_r$. For $E_r>E_d$ this rearranges to

$$k_r<\frac{aE_d}{E_r-E_d}.$$

Cooling helps once the thermal reaction is slow enough compared with the ion-driven one. If instead $E_r<E_d$, the full condition is met for any $a\ge0$ once $f/k_d<(E_d-E_r)/E_r$. For $E_r=E_d$ the leading terms cancel, $f$ cannot be dropped however sparse the surface, and cooling helps only if $a/k_r>f/k_d$.

## At most one turning point

Dividing the full condition by $k_rk_d$ turns it into $F>0$, with

$$F=E_d\left(1+\frac{a}{k_r}\right)-E_r\left(1+\frac{f}{k_d}\right).$$

Put $u=e^{E_d\beta}$, which grows on cooling. Then $1/k_d=u/\nu_d$ and $1/k_r=u^{q}/\nu_r$ with $q=E_r/E_d$, so

$$F(u)=\frac{E_da}{\nu_r}u^{q}-\frac{E_rf}{\nu_d}u+E_d-E_r .$$

Take $a,f>0$. If $E_r>E_d$, then $q>1$: $F$ is convex, starts from the negative value $E_d-E_r$ at $u=0$ and finally grows without limit. A convex function that starts negative cannot rise through zero and come back, so it crosses once. Cooling first slows the etching and then speeds it up, and the rate has a minimum. If $E_r<E_d$, then $F$ is concave, starts positive and ends negative, and the rate has a maximum. Physical temperatures have $u>1$, so a crossing below $u=1$ is never seen; hence "at most one". For equal barriers $F$ is proportional to $u$, and its sign is that of $a/\nu_r-f/\nu_d$ at all temperatures.

This was tested on the rate itself, followed from 600 K to 100 K for 500 random parameter sets with unequal barriers between 0.2 and 0.8 eV. There were 216 minima and 209 maxima, each with the predicted order of barriers, and no set had two turning points.

## Numbers for HF on silicon dioxide

Engineering units are the natural ones here. The parameters are round and rough: HF at 10 mTorr and 300 K with unit sticking, $N=5\times10^{14}$ cm$^{-2}$, an ion current of 1 mA/cm², $E_d=0.45$ eV, $E_r=0.60$ eV, and both prefactors $10^{13}$ s$^{-1}$.

The HF flux $p/\sqrt{2\pi mkT_{\rm gas}}$ is $4.53\times10^{18}$ cm$^{-2}$ s$^{-1}$. Dividing by $N$ gives $f=9070$ s$^{-1}$, a filling time of 110 µs.

Removing one SiO₂ unit takes four HF molecules and yields SiF₄ and two H₂O. Let a bare surface lose $Y_0=0.1$ units per ion by sputtering and a full one lose $Y_0+Y$, with $Y=1.5$. For an ion flux $J=6.24\times10^{15}$ cm$^{-2}$ s$^{-1}$,

$$a=\frac{4YJ}{N}=\frac{4(1.5)(6.24\times10^{15})}{5\times10^{14}}\ {\rm s^{-1}}=74.9\ {\rm s^{-1}}.$$

With $n=2.205\times10^{22}$ SiO₂ units per cm³, the etch rate is

$$R=\frac{N}{4n}\,r+\frac{JY_0}{n}.$$

The factor $N/4n$ equals 3.40 nm/min for each s$^{-1}$ of $r$. The sputtering term is a constant 17 nm/min, because $Y$ was defined as the excess over $Y_0$; it shifts the curve upward without moving a turning point.

| $T$ (K) | $\theta$ | thermal (nm/min) | ion-driven (nm/min) | total (nm/min) |
|---|---|---|---|---|
| 340 | 0.004 | 183 | 1 | 201 |
| 300 | 0.032 | 90 | 8 | 115 |
| 280 | 0.102 | 55 | 26 | 98 |
| 260 | 0.323 | 26 | 82 | 125 |
| 240 | 0.714 | 6 | 182 | 205 |
| 220 | 0.941 | 0.6 | 240 | 257 |
| 200 | 0.987 | 0.03 | 251 | 268 |

The total includes sputtering. Cooling from 300 K to 220 K raises it from 115 to 257 nm/min, a factor of 2.2.

The residence time grows from 3.6 µs to 1770 µs, passing the filling time on the way. Coverage therefore rises by a factor of 30 rather than by the full factor of about 490. Meanwhile $k_r$ falls by a factor of 4600. The extra coverage does not rescue the thermal reaction, whose contribution drops from 90 to 0.6 nm/min. It feeds the ion-driven reaction, which was starved of reactant at 300 K, and that gain outweighs the thermal loss.

The intuitive answer is correct in part of the table. From 340 K down to 280 K the rate falls, and at 300 K the apparent activation energy, without the sputtering constant, is $+0.11$ eV. At 250 K it is $-0.16$ eV. The minimum lies at 279.6 K. The low-coverage estimate puts the turn where $k_r=74.9\times0.45/0.15=225$ s$^{-1}$, which happens at 284 K. The difference comes from the neglected ratio $f/k_d$, which is 0.11 at 280 K.

To isolate the cause, hold $k_d$ at its 300 K value while $k_r$ takes its 220 K value. The total is then 25 nm/min instead of 257. With the ions off and desorption free to slow, the rate falls from 90 to 0.6 nm/min. The gain needs both the longer stay and the ions.

The coverage formula was also tested against random histories of a site at 280 K, in which filling, desorption and the two reactions compete as random events. Three million fillings gave a coverage of 0.1021, as the formula does, and a reaction rate of 24.3 s$^{-1}$ against 23.9 s$^{-1}$. The formula predicts about 8800 reactions among these fillings, so a statistical scatter near 1% is expected, and the 2% difference is unremarkable.

## Two chemistries that behave differently

Bind the reactant more strongly, with $E_d=1.00$ eV and all else unchanged. At 300 K desorption is negligible and the site is already about 91% full. Cooling to 220 K can add less than a tenth to the coverage, while the thermal reaction dies away. The model rate falls from about 2820 to 270 nm/min. Longer residence is useless to a surface that is already full.

Next restore $E_d=0.45$ eV but take a lower reaction barrier, $E_r=0.30$ eV, with $\nu_r=10^7$ s$^{-1}$. Now $E_r<E_d$, and the rate has a maximum, at 185 K. It is extremely shallow. The rate there is below $fg/(f+g)$, and the low-temperature limit is $fa/(f+a)$. Their ratio is

$$\frac{g}{a}\,\frac{f+a}{f+g}<\frac{g}{a}=1+\frac{k_r}{a}.$$

With $k_r\approx0.07$ s$^{-1}$ at 185 K, the excess over the limit is less than about 0.1%. For practical purposes this rate rises on cooling and then levels off.

## How far the example can be trusted

Low-temperature plasma etching of deep holes in dielectric layers is a real process, and HF held on cold oxide belongs to its chemistry. The model is far simpler. Its thermal reaction is deliberately much too fast for dry HF on good oxide near room temperature, which favours the intuitive answer. The ion energy assumed here, 500 eV, is low for deep holes, where energies of kiloelectronvolts are common. A real plasma also supplies other reactants and may deposit films. The ion-driven rate is taken as linear in $\theta$, each HF counting for a quarter of an SiO₂ unit whatever its neighbours hold. If an ion acting on a group of eight sites consumes HF only in complete sets of four, the rates become 107 nm/min at 300 K and 226 nm/min at 220 K, and the minimum moves to about 268 K: the trend survives, the tabulated values do not.

The assumption most likely to fail on a cold surface is prompt product removal. Suppose each water molecule formed occupies one site, is bound by 0.50 eV with a prefactor of $10^{13}$ s$^{-1}$, and is never cleared by ions. The rate at 220 K drops from 257 to 137 nm/min, still above the 115 at 300 K, but at 200 K it is only 33 nm/min. Below 300 K the best temperature is now about 235 K, with 195 nm/min. If each ion clears ten water molecules from a fully water-covered surface, the 220 K rate recovers to 214 nm/min. In this picture cooling can go too far, by retaining the product as well as the reactant. The numbers hinge on the assumed water binding. Without ion clearing the 220 K rate is 241 nm/min at 0.45 eV but 106 nm/min at 0.51 eV, already below the 300 K value, and at 0.60 eV no temperature between 180 and 300 K does better than 300 K. Water is treated here only as a blocker of sites; on real oxide adsorbed water also promotes attack by HF, which the model leaves out.

The binding energy of HF matters as well:

- At $E_d=0.40$ eV, cooling from 300 K to 220 K raises the rate from 32 to 162 nm/min.
- At $E_d=0.50$ eV, it lowers the rate from 579 to 269 nm/min.

A change of 0.05 eV can reverse the comparison, so the example establishes a mechanism and cannot predict the trend in a given reactor.

Reduced supply lowers both rates. With $f$ cut a hundredfold and the ion flux unchanged, they are 18 nm/min at 300 K, nearly all of it sputtering, and 52 nm/min at 220 K. A fixed cut of this kind is not a model of a deep hole. Desorbed HF returns from the walls, so the supply at the bottom falls only as far as HF is consumed, which depends on temperature. With inert, diffusely reflecting walls and the same ion flux, a hole 100 diameters deep keeps about 80% of $f$ at 300 K and 45% at 220 K, giving about 96 and 241 nm/min.

The other corrections estimated at 220 K are smaller. Ion heating of 0.5 W/cm², removed through an assumed 0.05 W/cm² per kelvin, warms the surface by 10 K and gives 239 nm/min. Ions that also knock off ten unreacted HF molecules each at full coverage give 254 nm/min. Gas cooled along with the wafer arrives at a 17% higher flux at the same pressure, but the surface is already nearly full and the rate is only 259 nm/min.

The single-layer picture must end where HF condenses. A rough vapour-pressure estimate, with a condensation energy of 0.30 eV and a boiling point of 293 K, puts this near 150 K at 10 mTorr, uncertain by 10 K or more. The flat low-temperature limit of the model should not be carried down to that point.

What decides the response to a small step of cooling is the state of the surface at that temperature. If fast desorption keeps it short of reactant and the ions do enough of the work, a slightly colder wafer etches faster. If a thermal reaction with $E_r>E_d$ outweighs the ion-driven one by more than the factor $E_d/(E_r-E_d)$, which is 3 in the main example, the rate falls. If the surface is already full, a longer stay gains almost nothing, and whatever thermal reaction remains slows down. A large step can pass from one regime to another: in the main example the thermal reaction dominates at 300 K and the rate at first falls, yet at 220 K it is more than twice its starting value. The numerical output gives the remaining intermediate values.

## Computed results

```
HF pressure 10 mTorr; gas 300 K; sticking 1
Ion current 1 mA/cm2; ion energy 500 eV
Site density 5.0e+14 cm^-2; oxide formulas 2.205e+22 cm^-3
Yields: excess 1.5, bare 0.1 SiO2/ion
Ed 0.45 eV; Er 0.60 eV; prefactors 1e+13, 1e+13 1/s
HF flux 4.534e+18; ion flux 6.242e+15 cm^-2 s^-1
Filling rate f 9068.5 1/s; ion rate a 74.90 1/s
Conversion 3.4011 nm/min per (1/s); sputtering 16.98 nm/min
T(K)  kd(1/s)    kr(1/s)   coverage  thermal  ion   total(nm/min)
340  2.137e+06 1.277e+04  0.00420   182.51    1.07   200.56
300  2.756e+05 8.326e+02  0.03175    89.91    8.09   114.98
280  7.950e+04 1.587e+02  0.10212    55.11   26.01    98.10
260  1.894e+04 2.343e+01  0.32268    25.71   82.20   124.89
240  3.552e+03 2.515e+00  0.71420     6.11  181.93   205.02
220  4.913e+02 1.799e-01  0.94121     0.58  239.76   257.32
200  4.576e+01 7.597e-03  0.98687     0.03  251.39   268.40
Residence at 300 K: 3.62 us; desorption-only 3.63 us
Residence at 220 K: 1765.55 us; desorption-only 2035.34 us
Cold/warm total-rate ratio 2.238
Warm/cold thermal-constant ratio 4626.9
Cold/warm coverage ratio 29.64
Apparent energy (no sputtering): 300 K 0.1145 eV
Apparent energy (no sputtering): 250 K -0.1586 eV
Minimum at 279.59 K: 98.10 nm/min
Low-coverage turning estimate 283.97 K; kr there 224.7 1/s
Er=0.30 eV, nu_r=1e7 1/s: maximum at 184.69 K
Ions off: 300 K 89.937, 220 K 0.58056 nm/min
220 K with desorption frozen at 300 K: 25.11 nm/min
Ed=1.00 eV: 300 K 2822.7, 220 K 270.2 nm/min
Random histories at 280 K: coverage 0.10213, formula 0.10212
Random histories: rate 24.29, formula 23.85 1/s per site
Random scan: 216 minima, 209 maxima; energy error 6.9e-09 eV
Condensation inputs: 0.30 eV, boiling 293 K
220 K pressure/saturation 6.78e-04; condenses near 151 K
220 K with gas also at 220 K: 259.37 nm/min
Ion heat 0.50 W/cm2; transfer 0.05 W/cm2/K; rise 10.0 K
Rate with that surface heating: 238.59 nm/min
10 HF desorbed/ion at full coverage: 220 K 254.24 nm/min
Supply/100: 300 K 17.99, 220 K 52.22 nm/min
Ed=0.40 eV: 300 K 31.59, 220 K 161.61 nm/min
Ed=0.50 eV: 300 K 578.80, 220 K 269.26 nm/min
Water binding 0.50 eV, prefactor 1e13 1/s, no ion clearing:
  300 K 114.95, 220 K 136.84, 200 K 33.00 nm/min
  best temperature 235.2 K, rate 195.07 nm/min
Water, 10 cleared/ion at full coverage: 220 K 213.84 nm/min
```
